# When the generalized Kohn-Sham gap of a crystal equals its total-energy gap: test program

```python
"""GKS gap g versus total-energy gap G on a spinless two-site ionic ring (Hartree units).
Tests: F = dE/dgamma (finite differences); line-integral remainder (quadrature);
Lipschitz, Weyl and counting steps; two-sided bound on G-g; 1/M decay; extrapolated G
against a separate Bloch k-space gap; self-trapping and OEP counterexamples;
L^2 growth of the bare Coulomb row sum in a cube."""
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
T, D0, Z, A, S, KAPPA = 0.10, 0.15, 0.5, 3.0, 2.5, 0.3
FA = dict(alpha=0.25, c=0.1, u=0.0)   # hybrid, net self-repulsion
FB = dict(alpha=1.0, c=0.0, u=0.3)    # Hartree-Fock plus local self-attraction
rng = np.random.default_rng(1)

def vint(d):
    return np.exp(-KAPPA*A*d)/np.sqrt((A*d)**2 + S**2)

def e_loc(n, p):
    return -(1-p["alpha"])*p["c"]*np.maximum(n, 1e-14)**(4/3) - 0.5*p["u"]*n**2

def v_loc(n, p):
    return -(1-p["alpha"])*p["c"]*(4/3)*np.maximum(n, 1e-14)**(1/3) - p["u"]*n

class Ring:
    def __init__(self, M, p):
        self.M, self.p = M, p
        i = np.arange(2*M)
        d = abs(i[:, None] - i[None, :])
        d = np.minimum(d, 2*M - d)
        self.stag = np.where(i % 2 == 0, -1.0, 1.0)
        self.h = -T*(d == 1) + np.diag(D0*self.stag)
        self.V = vint(d)
    def energy(self, g):
        n = np.diag(g)
        return (np.sum(self.h*g) + 0.5*(n-Z) @ self.V @ (n-Z)
                - 0.5*self.p["alpha"]*np.sum(self.V*g*g) + e_loc(n, self.p).sum())
    def fock(self, g):
        n = np.diag(g)
        return self.h + np.diag(self.V @ (n-Z) + v_loc(n, self.p)) - self.p["alpha"]*self.V*g
    def scf(self, N, start):
        g = lowest(start, N)
        for _ in range(4000):           # level shift 0.05, damping 0.5
            out = lowest(self.fock(g) - 0.05*g, N)
            if abs(out - g).max() < 1e-10:
                return out
            g = 0.5*(g + out)
        raise RuntimeError("SCF not converged")
    def remainder(self, g, sP):         # Gauss-Legendre quadrature of R
        x, w = np.polynomial.legendre.leggauss(10)
        F0 = self.fock(g)
        return sum(0.5*wi*np.sum((self.fock(g + 0.5*(xi+1)*sP) - F0)*sP)
                   for xi, wi in zip(x, w))

def lowest(F, N):
    c = np.linalg.eigh(F)[1][:, :N]
    return c @ c.T

def frontier(g, F, occupied):
    """Highest occupied or lowest empty eigenpair, found inside the subspace of g."""
    w, U = np.linalg.eigh(g)
    B = U[:, w > 0.5] if occupied else U[:, w < 0.5]
    e, c = np.linalg.eigh(B.T @ F @ B)
    k = -1 if occupied else 0
    v = B @ c[:, k]
    return e[k], np.outer(v, v)

def analyse(M, p):
    r, N = Ring(M, p), M
    g0 = r.scf(N, r.h); F0 = r.fock(g0); lam = np.linalg.eigvalsh(F0); E0 = r.energy(g0)
    eH, PH = frontier(g0, F0, True); eL, PL = frontier(g0, F0, False)
    assert abs(eH - lam[N-1]) < 1e-8 and abs(eL - lam[N]) < 1e-8      # aufbau at N
    o = dict(r=r, g0=g0, E0=E0, eH=eH, eL=eL, g=eL-eH)
    for s, P, eps, site, tag in ((1, PL, eL, 1, "+"), (-1, PH, eH, 0, "-")):
        seed = 1e-3*rng.standard_normal(2*M); seed[site] -= 0.1*s     # localized start
        g1 = r.scf(N+s, F0 + np.diag(seed)); F1 = r.fock(g1); E1 = r.energy(g1)
        assert abs(F1 @ g1 - g1 @ F1).max() < 1e-8                    # step 1
        e1, P1 = frontier(g1, F1, s == 1)
        R, R1 = r.remainder(g0, s*P), r.remainder(g1, -s*P1)
        assert abs(r.energy(g0+s*P) - E0 - s*eps - R) < 1e-8          # step 2
        assert abs(r.energy(g1-s*P1) - E1 + s*e1 - R1) < 1e-8
        nmin = max(min(np.diag(x).min() for x in (g0, g1, g0+s*P, g1-s*P1)), 1e-14)
        C = ((1+p["alpha"])*r.V[0].sum() + p["u"]
             + (1-p["alpha"])*p["c"]*(4/9)*nmin**(-2/3))
        m, pm = abs(g1-g0).max(), abs(P1).max()
        eta = np.linalg.norm(F1-F0, 2); lam1 = np.linalg.eigvalsh(F1)
        assert abs(P).max() <= 1/M + 1e-8                             # Bloch normalization
        assert eta <= C*m and abs(R) <= C/(2*M) and abs(R1) <= C*pm/2  # steps 2, 7
        assert abs(lam1 - lam).max() <= eta + 1e-12                   # Weyl
        assert s*(e1 - lam1[N if s == 1 else N-1]) > -1e-8            # counting
        assert E1 <= E0 + s*eps + R + 1e-10                           # step 3
        assert E0 <= E1 - s*e1 + R1 + 1e-10                           # step 4
        n1 = np.diag(g1)
        o.update({"E"+tag: E1, "R"+tag: R, "Rp"+tag: R1, "eta"+tag: eta, "m"+tag: m,
                  "p"+tag: pm, "C"+tag: C, "e"+tag: e1,
                  "per"+tag: abs(n1 - np.roll(n1, 2)).max()})
    o["G"] = o["E+"] + o["E-"] - 2*E0
    o["C"] = max(o["C+"], o["C-"])
    o["up"] = o["R+"] + o["R-"]
    o["lo"] = -(o["eta+"] + o["eta-"] + o["Rp+"] + o["Rp-"])
    o["LO"] = -o["C"]*(o["m+"] + o["m-"] + 0.5*(o["p+"] + o["p-"]))
    assert o["LO"] <= o["lo"] <= o["G"] - o["g"] <= o["up"] + 1e-10
    assert o["up"] <= o["C"]/M
    return o

def bloch_gap(p, nk=200, rmax=30):
    """Infinite chain: 2x2 Bloch problem with lattice sums, independent of Ring."""
    k = 2*np.pi*np.arange(nk)/nk; R = np.arange(-rmax, rmax+1); s = np.arange(2)
    d = abs(2*R[:, None, None] + s[None, :, None] - s[None, None, :])
    V, ph = vint(d), np.exp(1j*np.outer(R, k))
    gam = np.zeros(d.shape); gam[rmax] = np.diag([0.75, 0.25])
    for _ in range(500):
        n = np.diag(gam[rmax])
        FR = -T*(d == 1) - p["alpha"]*V*gam
        FR[rmax] += np.diag(D0*(2*s-1) + V.sum(0) @ (n-Z) + v_loc(n, p))
        e, u = np.linalg.eigh(np.einsum("rab,rk->kab", FR, ph.conj()))
        new = np.einsum("rk,ka,kb->rab", ph, u[:, :, 0], u[:, :, 0].conj()).real/nk
        if abs(new - gam).max() < 1e-12:
            return e[:, 1].min() - e[:, 0].max(), n
        gam = 0.5*(gam + new)
    raise RuntimeError("Bloch SCF not converged")

def oep(M):
    r = Ring(M, FA)
    def best(N):
        f = lambda w: r.energy(lowest(r.h + np.diag(w*r.stag), N))
        return minimize_scalar(f, bounds=(-0.1, 0.2), method="bounded",
                               options=dict(xatol=1e-10))
    b0 = best(M); hs = r.h + np.diag(b0.x*r.stag)
    assert -0.095 < b0.x < 0.195
    e, U = np.linalg.eigh(hs); dF = r.fock(lowest(hs, M)) - hs
    jump = U[:, M] @ dF @ U[:, M] - U[:, M-1] @ dF @ U[:, M-1]
    return best(M+1).fun + best(M-1).fun - 2*b0.fun, e[M]-e[M-1], jump, b0.x

richardson = lambda g16, g32, g64: (8*g64 - 6*g32 + g16)/3

print(f"inputs: t={T} Ha, Delta0={D0} Ha, z={Z}, a={A} bohr, s={S} bohr, kappa={KAPPA}/bohr")
print("V(0..3) =", np.round(vint(np.arange(4)), 5), "Ha; 1 Ha =", round(EV, 4), "eV")
print("functional A:", FA, "; functional B:", FB, "(c, u in Ha); seed depth 0.1 Ha")
res = {M: analyse(M, FA) for M in (8, 16, 32, 64)}

o = res[8]; X = rng.uniform(-1, 1, (16, 16)); X = 0.5*(X + X.T); hstep = 1e-5
fd = (o["r"].energy(o["g0"]+hstep*X) - o["r"].energy(o["g0"]-hstep*X))/(2*hstep)
an = np.sum(o["r"].fock(o["g0"])*X)
assert abs(fd - an) < 1e-7
print(f"dE along X: finite difference {fd:.8f} Ha, Tr(F X) {an:.8f} Ha")

print("A:  M   g[Ha]     G[Ha]     G-g[Ha]   M(G-g)[Ha]")
for M, o in res.items():
    assert max(o["per+"], o["per-"]) < 1e-6          # relaxed back to periodic
    assert M*max(o["m+"], o["m-"]) < 2 and M*max(o["p+"], o["p-"]) < 1.001
    print(f"A: {M:2d}  {o['g']:.6f}  {o['G']:.6f}  {o['G']-o['g']:.6f}  {M*(o['G']-o['g']):.4f}")
print("A:  M   C-lower   sharp lower  sharp upper  C/M [Ha]   M*m+  M*m-")
for M, o in res.items():
    print(f"A: {M:2d}  {o['LO']:.5f}  {o['lo']:.5f}  {o['up']:.5f}  {o['C']/M:.5f}"
          f"  {M*o['m+']:.4f}  {M*o['m-']:.4f}")
o = res[32]
print(f"A M=32: E(N-1)={o['E-']:.6f}, E(N)={o['E0']:.6f}, E(N+1)={o['E+']:.6f} Ha")
print(f"A M=32: I={o['E-']-o['E0']:.6f}, A={o['E0']-o['E+']:.6f} Ha")
print(f"A M=32: eps_HO={o['eH']:.6f}, eps_LU={o['eL']:.6f} Ha")
print(f"A M=32: eps'+={o['e+']:.6f}, eps'-={o['e-']:.6f} Ha")
print(f"A M=32: R+={o['R+']:.6f}, R-={o['R-']:.6f}, R'+={o['Rp+']:.6f}, R'-={o['Rp-']:.6f} Ha")
print(f"A M=32: eta+={o['eta+']:.6f}, eta-={o['eta-']:.6f} Ha")
print(f"A M=32: m+={o['m+']:.5f}, m-={o['m-']:.5f}, p+={o['p+']:.5f}, p-={o['p-']:.5f}")
print(f"A M=32: row sum of V={o['r'].V[0].sum():.5f} Ha, C={o['C']:.5f} Ha")
ratio = (res[32]["G"]-res[32]["g"])/(res[64]["G"]-res[64]["g"])
gk, nk_ = bloch_gap(FA)
Ginf = richardson(res[16]["G"], res[32]["G"], res[64]["G"])
assert abs(ratio - 2) < 0.15                         # 1/M law, O(1/M) correction
assert abs(gk - res[64]["g"]) < 1e-7
assert abs(Ginf - gk) < 1e-4                         # leftover 8*c3/64^3
print(f"A: (G-g)(32)/(G-g)(64) = {ratio:.4f}")
print(f"A: Bloch n_A={nk_[0]:.5f}, n_B={nk_[1]:.5f} electrons")
print(f"A: Bloch g = {gk:.6f} Ha = {gk*EV:.4f} eV")
print(f"A: extrapolated G = {Ginf:.6f} Ha = {Ginf*EV:.4f} eV, G-g = {Ginf-gk:.1e} Ha")

rb = {M: analyse(M, FB) for M in (16, 32)}
gkb = bloch_gap(FB)[0]
for M, o in rb.items():
    assert o["G"] - o["g"] < -0.05 and min(o["m+"], o["m-"]) > 0.3
    print(f"B M={M}: g={o['g']:.6f}, G={o['G']:.6f}, G-g={o['G']-o['g']:.6f} Ha")
    print(f"B M={M}: m+={o['m+']:.4f}, m-={o['m-']:.4f}, eta+={o['eta+']:.4f},"
          f" eta-={o['eta-']:.4f}, R++R-={o['up']:.5f} Ha")
assert abs(rb[16]["G"] - rb[32]["G"]) < 1e-4 and abs(gkb - rb[32]["g"]) < 1e-7
print(f"B: Bloch g = {gkb:.6f} Ha; (G-g)(32) = {(rb[32]['G']-gkb)*EV:.3f} eV")

ro = {M: oep(M) for M in (16, 32, 64)}
for M, x in ro.items():
    print(f"OEP M={M}: G={x[0]:.6f}, g_KS={x[1]:.6f}, jump={x[2]:.6f}, w={x[3]:.6f} Ha")
Goep = richardson(*[ro[M][0] for M in (16, 32, 64)])
assert abs(Goep - ro[64][1] - ro[64][2]) < 1e-4 and ro[64][2] > 5e-3
print(f"OEP: extrapolated G={Goep:.6f}, g_KS+jump={ro[64][1]+ro[64][2]:.6f} Ha")
print(f"OEP: jump = {ro[64][2]*EV:.3f} eV")

cube = 3*np.log(2 + np.sqrt(3)) - np.pi/2
for L in (21, 101):
    x = np.arange(L) - L//2
    rr = np.sqrt(x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2)
    row = (1/rr[rr > 0]).sum()/L**2
    assert abs(row - cube) < 4/L**2                  # omitted origin cell, O(1/L^2)
    print(f"cube L={L}: sum(1/r)/L^2 = {row:.5f} (limit {cube:.5f}, unit spacing)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
inputs: t=0.1 Ha, Delta0=0.15 Ha, z=0.5, a=3.0 bohr, s=2.5 bohr, kappa=0.3/bohr
V(0..3) = [0.4     0.10411 0.02543 0.00719] Ha; 1 Ha = 27.2114 eV
functional A: {'alpha': 0.25, 'c': 0.1, 'u': 0.0} ; functional B: {'alpha': 1.0, 'c': 0.0, 'u': 0.3} (c, u in Ha); seed depth 0.1 Ha
dE along X: finite difference 1.06059339 Ha, Tr(F X) 1.06059339 Ha
A:  M   g[Ha]     G[Ha]     G-g[Ha]   M(G-g)[Ha]
A:  8  0.251461  0.285153  0.033691  0.2695
A: 16  0.251453  0.268113  0.016660  0.2666
A: 32  0.251453  0.259725  0.008272  0.2647
A: 64  0.251453  0.255572  0.004120  0.2637
A:  M   C-lower   sharp lower  sharp upper  C/M [Ha]   M*m+  M*m-
A:  8  -0.36640  -0.10926  0.03408  0.12118  1.0081  1.0156
A: 16  -0.18283  -0.05384  0.01685  0.06048  1.0069  1.0158
A: 32  -0.09131  -0.02666  0.00836  0.03021  1.0062  1.0159
A: 64  -0.04563  -0.01325  0.00416  0.01510  1.0058  1.0159
A M=32: E(N-1)=-8.723567, E(N)=-8.978072, E(N+1)=-8.972851 Ha
A M=32: I=0.254504, A=-0.005220 Ha
A M=32: eps_HO=-0.249834, eps_LU=0.001618 Ha
A M=32: eps'+=0.008889, eps'-=-0.259171 Ha
A M=32: R+=0.003608, R-=0.004755, R'+=0.003675, R'-=0.004751 Ha
A M=32: eta+=0.008078, eta-=0.010153 Ha
A M=32: m+=0.03144, m-=0.03175, p+=0.03125, p-=0.03125
A M=32: row sum of V=0.68016 Ha, C=0.96686 Ha
A: (G-g)(32)/(G-g)(64) = 2.0080
A: Bloch n_A=0.84553, n_B=0.15447 electrons
A: Bloch g = 0.251453 Ha = 6.8424 eV
A: extrapolated G = 0.251448 Ha = 6.8422 eV, G-g = -5.0e-06 Ha
B M=16: g=0.732321, G=0.514971, G-g=-0.217350 Ha
B M=16: m+=0.9527, m-=0.9527, eta+=0.2840, eta-=0.2840, R++R-=-0.01875 Ha
B M=32: g=0.732321, G=0.514971, G-g=-0.217350 Ha
B M=32: m+=0.9527, m-=0.9527, eta+=0.2840, eta-=0.2840, R++R-=-0.00938 Ha
B: Bloch g = 0.732321 Ha; (G-g)(32) = -5.914 eV
OEP M=16: G=0.268109, g_KS=0.234528, jump=0.016918, w=-0.032736 Ha
OEP M=32: G=0.259720, g_KS=0.234528, jump=0.016918, w=-0.032736 Ha
OEP M=64: G=0.255567, g_KS=0.234528, jump=0.016918, w=-0.032736 Ha
OEP: extrapolated G=0.251441, g_KS+jump=0.251446 Ha
OEP: jump = 0.460 eV
cube L=21: sum(1/r)/L^2 = 2.37483 (limit 2.38008, unit spacing)
cube L=101: sum(1/r)/L^2 = 2.37985 (limit 2.38008, unit spacing)
ALL CHECKS PASSED
```
